\section*{Equivalence of a shifted $k$-point grid and a single-point supercell calculation, part 1}

(Sections cited here and not found follow in the second part.)

\section*{Problem: a shifted $k$-point grid and a supercell at one point}

\subsection*{Setting and conventions}

Hartree atomic units are used. A crystal has primitive vectors $\mathbf a_i$, cell volume $\Omega$ and reciprocal vectors $\mathbf b_i$ with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. The symbol $\mathbf G=\sum_i g_i\mathbf b_i$, with integer $g_i$, always denotes a primitive reciprocal vector. Positive integers $N_1,N_2,N_3$ with product $N$ and real numbers $s_1,s_2,s_3$ are given, and two calculations are compared.

The \emph{grid calculation} uses the primitive cell, a real-space mesh of $M_1\times M_2\times M_3$ points ($M_i$ even, product $M$) and the $N$ points
\begin{equation}
\mathbf k_l=\sum_i \frac{l_i+s_i}{N_i}\,\mathbf b_i ,\qquad l_i=0,\dots,N_i-1 ,
\label{grid}
\end{equation}
each with weight $1/N$. The \emph{supercell calculation} uses the cell $\mathbf A_i=N_i\mathbf a_i$, which contains a copy of every ion at each translation $\mathbf R_t=\sum_i t_i\mathbf a_i$, $t_i=0,\dots,N_i-1$, a mesh of $N_iM_i$ points along $\mathbf A_i$, and a single $k$-point $\mathbf K$. Its quantities carry a superscript $S$.

Both follow one recipe, stated for a cell of volume $\mathcal V$ with $N_k$ points, $\mathcal M$ mesh points $\mathbf r_j$, $\mathcal N_e$ electrons and reciprocal lattice vectors $\mathbf Q$. At each $\mathbf k$ the basis is $|\mathbf q\rangle=\mathcal V^{-1/2}e^{i\mathbf q\cdot\mathbf r}$ with $\mathbf q=\mathbf k+\mathbf Q$ and $q^2/2\le E_{\rm cut}$. A function on the mesh has the coefficients $f(\mathbf Q)=\mathcal M^{-1}\sum_j f(\mathbf r_j)e^{-i\mathbf Q\cdot\mathbf r_j}$. An ion at $\boldsymbol\tau$ is a Gaussian charge $Z$ of width $\sigma$, so that
\begin{equation}
\rho_{\rm ion}(\mathbf Q)=\frac1{\mathcal V}\sum_{\boldsymbol\tau\in{\rm cell}} Z_\tau\, e^{-Q^2\sigma_\tau^2/2}\,e^{-i\mathbf Q\cdot\boldsymbol\tau},
\label{rion}
\end{equation}
and it may carry a projector $D_\tau|\beta_\tau\rangle\langle\beta_\tau|$ with a real function $\beta_\tau(\mathbf r-\boldsymbol\tau)$ and $\tilde\beta_\tau(\mathbf q)=\int\beta_\tau(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^3r$. For an input density $n$ the Hamiltonian matrix is
\begin{align}
H_{\mathbf q\mathbf q'}&=\tfrac12q^2\delta_{\mathbf q\mathbf q'}+V(\mathbf q-\mathbf q')+W_{\mathbf q\mathbf q'},\label{ham}\\
V(\mathbf Q)&=\frac{4\pi}{Q^2}\,[n(\mathbf Q)-\rho_{\rm ion}(\mathbf Q)]+v_{xc}(\mathbf Q),\label{pot}
\end{align}
where the Coulomb part is set to zero at $\mathbf Q=0$ (the cell is neutral, $n(0)=\rho_{\rm ion}(0)$), $v_{xc}(\mathbf r_j)=e_{xc}'(n(\mathbf r_j))$ is the local-density potential derived from the energy density $e_{xc}(n)$, and $W$ is the projector term. Eigenvectors $c_{\mathbf q\nu}$ with eigenvalues $\varepsilon_\nu$ are occupied with $f_\nu=f(\varepsilon_\nu-\mu)$, $f(x)=1/(e^{x/kT}+1)$, $T>0$, two electrons per orbital. With the density matrix $P_{\mathbf q\mathbf q'}=\sum_\nu f_\nu c_{\mathbf q\nu}c^*_{\mathbf q'\nu}$, which is the matrix function $P=f(H-\mu)$, the Fermi level and the output density follow from
\begin{equation}
\frac{2}{N_k}\sum_{\mathbf k}\operatorname{tr}P^{\mathbf k}=\mathcal N_e,\qquad
n_{\rm out}(\mathbf Q)=\frac{2}{N_k\mathcal V}\sum_{\mathbf k}\sum_{\mathbf q-\mathbf q'=\mathbf Q}P^{\mathbf k}_{\mathbf q\mathbf q'} .
\label{dens}
\end{equation}
The second form comes from $|\psi_\nu|^2=\mathcal V^{-1}\sum c_{\mathbf q\nu}c^*_{\mathbf q'\nu}e^{i(\mathbf q-\mathbf q')\cdot\mathbf r}$. A solution is self-consistent when $n_{\rm out}=n$. The free energy per cell is the sum of
\begin{align}
E_{\rm kin}+E_{\rm nl}&=\frac{2}{N_k}\sum_{\mathbf k}\operatorname{tr}\big[P^{\mathbf k}\,(\tfrac12q^2+W)\big],\label{ekin}\\
E_H+E_{\rm loc}+E_{\rm ion}&=\frac{\mathcal V}{2}\sum_{\mathbf Q\ne0}\frac{4\pi}{Q^2}\big|n(\mathbf Q)-\rho_{\rm ion}(\mathbf Q)\big|^2-\sum_{\boldsymbol\tau}\frac{Z_\tau^2}{2\sqrt\pi\,\sigma_\tau},\label{ees}\\
E_{xc}&=\frac{\mathcal V}{\mathcal M}\sum_j e_{xc}(n(\mathbf r_j)),\label{exc}\\
-TS&=\frac{2kT}{N_k}\sum_{\mathbf k}\operatorname{tr}\big[P^{\mathbf k}\ln P^{\mathbf k}+(1-P^{\mathbf k})\ln(1-P^{\mathbf k})\big].\label{ent}
\end{align}
In \eqref{ees} the $|n|^2$ part is $E_H$, the cross term is $E_{\rm loc}$, and the $|\rho_{\rm ion}|^2$ part, less the Gaussian self-energies $\tfrac12\int\frac{d^3q}{(2\pi)^3}\frac{4\pi Z^2}{q^2}e^{-q^2\sigma^2}=Z^2/(2\sqrt\pi\sigma)$, is $E_{\rm ion}$. With collinear spin each factor 2 becomes a sum over two spin channels with their own $P_\sigma$, $n_\sigma$ and $v_{xc,\sigma}$ and a common $\mu$.

Two models supply the numbers, both with Slater exchange, Perdew--Wang correlation and $E_{\rm cut}=2.5$~Ha. Model I is a triclinic metal with $\mathbf a_1=(4.6,0,0)$, $\mathbf a_2=(0.8,4.4,0)$, $\mathbf a_3=(0.5,0.6,5.0)$ bohr, ions $Z=2$ at fractional position $(0.1,0.2,0.15)$ and $Z=1$ at $(0.6,0.55,0.7)$, $\sigma=0.8$ bohr, a normalised Gaussian projector of width $0.7$ bohr and $D=0.6$~Ha on the $Z=2$ ion, $kT=0.02$~Ha, a $3\times2\times2$ grid, $s=(0.3,0.5,0.15)$ and $M_i=10$. Model II is one $Z=1$ ion with $\sigma=0.6$ bohr at the origin of a $7\times8\times8$ bohr cell, with $kT=0.005$~Ha, a $2\times1\times1$ grid and $M_i=12$. The numerical check runs one general code, which contains no folding rule, on both cells. Energies are quoted to many digits only in order to compare two calculations; as properties of the infinite crystal they are not converged.

\subsection*{(a) The plane-wave set}

Find the reciprocal vectors of the supercell. Find a point $\mathbf K$ at which the supercell basis is related as simply as possible to the bases at the $N$ grid points, state the relation, and give the boundary condition that the orbitals obey.

\paragraph{Solution.}
The vectors $\mathbf B_j=\mathbf b_j/N_j$ satisfy $\mathbf A_i\cdot\mathbf B_j=(N_i/N_j)\,2\pi\delta_{ij}=2\pi\delta_{ij}$, so the supercell reciprocal lattice is $\mathbf Q=\sum_i m_i\mathbf B_i$ with integer $m_i$. A wave vector of the grid calculation is
\begin{equation}
\mathbf k_l+\mathbf G=\sum_i\Big(\frac{l_i+s_i}{N_i}+g_i\Big)\mathbf b_i=\sum_i s_i\mathbf B_i+\sum_i(l_i+N_ig_i)\mathbf B_i .
\label{bij}
\end{equation}
The first sum does not depend on $l$ or $g$, and it is the natural choice
\begin{equation}
\mathbf K=\sum_i s_i\mathbf B_i=\sum_i\frac{s_i}{N_i}\mathbf b_i .
\end{equation}
The second sum is a supercell reciprocal vector with $m_i=l_i+N_ig_i$. Division with remainder gives every integer $m_i$ exactly one such form with $0\le l_i<N_i$, so $(l,g)\mapsto m$ is one-to-one and onto. The cutoff condition depends on the vector $\mathbf q$ alone, so it keeps or rejects a plane wave in both calculations alike. The supercell basis at $\mathbf K$ is therefore the disjoint union of the $N$ grid bases. The subset with given remainders $l$ is called class $l$; two plane waves are in the same class exactly when their difference is a $\mathbf G$.

Since $\mathbf q\cdot\mathbf A_i=2\pi(s_i+m_i)$, every orbital obeys $\psi(\mathbf r+\mathbf A_i)=e^{2\pi is_i}\psi(\mathbf r)$. The shift is a twist angle across the supercell, and it is measured in units of $\mathbf B_i$, the grid spacing. For $N=1$ the two calculations are the same object. For large $N_i$ the vector $\mathbf K$ shrinks as $1/N_i$, and the dependence on $s$ disappears to the extent that the grid sum has converged to the zone integral.

In model I, $\Omega=4.6\times4.4\times5.0=101.20$ bohr$^3$ and $N\Omega=1214.40$ bohr$^3$. The point is $\mathbf K=(0.13659,0.33216,0.04073)$ bohr$^{-1}$; its product with $\mathbf a_1$ is $0.13659\times4.6=0.6283=2\pi\times0.3/3$. The twelve grid bases contain
$19+20+22+20+16+20+19+21+20+21+17+17=232$ plane waves, and the independently enumerated supercell basis contains 232. The program asserts that the two sets coincide vector by vector without repetition.

\subsection*{(b) Periodic functions seen from the supercell}

Let $f$ have the periodicity of the primitive lattice. Express its supercell mesh coefficients $f^S(\mathbf Q)$ through the primitive ones, and do the same for $\rho^S_{\rm ion}$.

\paragraph{Solution.}
Both results rest on one sum. Because $\mathbf Q\cdot\mathbf R_t=2\pi\sum_i m_it_i/N_i$, the sum over translations factorises into geometric series:
\begin{equation}
\frac1N\sum_t e^{-i\mathbf Q\cdot\mathbf R_t}=\prod_i\frac1{N_i}\sum_{t_i=0}^{N_i-1}z_i^{\,t_i},\qquad z_i=e^{-2\pi i m_i/N_i}.
\end{equation}
If $N_i$ divides $m_i$ then $z_i=1$ and the factor is 1. Otherwise the factor is $(1-z_i^{N_i})/[N_i(1-z_i)]=0$, because $z_i^{N_i}=1$ and $z_i\ne1$. Hence
\begin{equation}
\frac1N\sum_t e^{-i\mathbf Q\cdot\mathbf R_t}=\chi(\mathbf Q)\equiv
\begin{cases}1,&\mathbf Q\ \text{is a }\mathbf G,\\0,&\text{otherwise.}\end{cases}
\label{chi}
\end{equation}
A supercell mesh point is $\sum_i J_i\mathbf A_i/(N_iM_i)=\sum_i J_i\mathbf a_i/M_i$ with $0\le J_i<N_iM_i$. Writing $J_i=j_i+M_it_i$ with $0\le j_i<M_i$ shows that it equals $\mathbf r_j+\mathbf R_t$, a primitive mesh point plus a translation. With $f(\mathbf r_j+\mathbf R_t)=f(\mathbf r_j)$,
\begin{equation}
f^S(\mathbf Q)=\frac1M\sum_j f(\mathbf r_j)e^{-i\mathbf Q\cdot\mathbf r_j}\;\frac1N\sum_te^{-i\mathbf Q\cdot\mathbf R_t}=\chi(\mathbf Q)\,f(\mathbf Q).
\label{fold}
\end{equation}
The converse holds as well: if only $\mathbf G$ components are present, each term $e^{i\mathbf G\cdot\mathbf r}$ is periodic and so is $f$. The mesh carries the indices $-N_iM_i/2\le m_i<N_iM_i/2$, and the multiples $m_i=N_ig_i$ in this range are those with $-M_i/2\le g_i<M_i/2$, which is the primitive range. Sums over $\mathbf Q$ such as \eqref{ees} thus contain the same $\mathbf G$ in both cells.

For the ions, positions $\boldsymbol\tau+\mathbf R_t$ and volume $N\Omega$ in \eqref{rion} give
\begin{equation}
\rho^S_{\rm ion}(\mathbf Q)=\frac1\Omega\sum_{\boldsymbol\tau}Z_\tau e^{-Q^2\sigma_\tau^2/2}e^{-i\mathbf Q\cdot\boldsymbol\tau}\;\frac1N\sum_te^{-i\mathbf Q\cdot\mathbf R_t}=\chi(\mathbf Q)\rho_{\rm ion}(\mathbf Q).
\end{equation}
The program asserts both cases of this relation to $10^{-14}$ bohr$^{-3}$.

\subsection*{(c) The Hamiltonian}

Derive $W_{\mathbf q\mathbf q'}$. Then give the structure and the spectrum of $H^S$ when the input density of the supercell is the periodic repetition of the input density of the grid calculation.

\paragraph{Solution.}
Let $\mathbf L$ run over the lattice of the cell in use. The projector at $\boldsymbol\tau+\mathbf L$ acting on $e^{i\mathbf q'\cdot\mathbf r}$ gives $D\,\beta(\mathbf r-\boldsymbol\tau-\mathbf L)\,\tilde\beta^*(\mathbf q')e^{i\mathbf q'\cdot(\boldsymbol\tau+\mathbf L)}$, since $\int\beta^*(\mathbf r)e^{i\mathbf q'\cdot\mathbf r}d^3r=\tilde\beta^*(\mathbf q')$ for real and complex $\beta$ alike. Since $\mathbf q-\mathbf q'$ is a reciprocal vector of the cell, $e^{i\mathbf q'\cdot\mathbf L}=e^{i\mathbf q\cdot\mathbf L}$, and the cell integrals join into one integral over all space:
\begin{equation}
\sum_{\mathbf L}\int_{\rm cell}e^{-i\mathbf q\cdot(\mathbf r-\mathbf L)}\beta(\mathbf r-\mathbf L-\boldsymbol\tau)\,d^3r=\tilde\beta(\mathbf q)\,e^{-i\mathbf q\cdot\boldsymbol\tau}.
\end{equation}
With the two normalisation factors $\mathcal V^{-1/2}$,
\begin{equation}
W_{\mathbf q\mathbf q'}=\frac1{\mathcal V}\sum_{\boldsymbol\tau}D_\tau\,\tilde\beta_\tau(\mathbf q)\tilde\beta^*_\tau(\mathbf q')\,e^{-i(\mathbf q-\mathbf q')\cdot\boldsymbol\tau}.
\label{W}
\end{equation}
In the supercell the sum over copies supplies $\sum_te^{-i(\mathbf q-\mathbf q')\cdot\mathbf R_t}=N\chi(\mathbf q-\mathbf q')$, and the factor $N$ cancels against $\mathcal V=N\Omega$. Thus $W^S_{\mathbf q\mathbf q'}=\chi(\mathbf q-\mathbf q')W_{\mathbf q\mathbf q'}$. The derivation does not need $\beta$ to be real, so the result holds for real and complex projectors of any angular momentum.

For the local part, \eqref{fold} gives $n^S=\chi n$. The values $v_{xc}(\mathbf r_j+\mathbf R_t)=e'_{xc}(n(\mathbf r_j))$ are periodic because the density values are, so $v^S_{xc}=\chi v_{xc}$, and \eqref{pot} gives $V^S(\mathbf Q)=\chi(\mathbf Q)V(\mathbf Q)$. The kinetic term is diagonal. Elements between different classes vanish, and elements inside class $l$ are those of the primitive matrix at $\mathbf k_l$:
\begin{equation}
H^S=\bigoplus_l H(\mathbf k_l).
\label{block}
\end{equation}
The characteristic polynomial of a block-diagonal matrix is the product of those of its blocks, so the spectrum of $H^S$ is the union, with multiplicity, of the $N$ grid spectra. This is band folding. A gradient-corrected functional changes nothing in the argument, since $\nabla n$ is built from the same $\mathbf G$ components and takes the same values at $\mathbf r_j$ and $\mathbf r_j+\mathbf R_t$; the numbers here are for the local-density case.

For the converged $232\times232$ matrix of model I the largest off-block element is $3.6\times10^{-12}$~Ha, the blocks differ from the twelve grid matrices by at most $4.4\times10^{-12}$~Ha, and the sorted eigenvalues by at most $5.2\times10^{-12}$~Ha. Each is asserted to lie below $10^{-8}$~Ha.

\subsection*{(d) Fermi level and density}

For the input of part (c), compare $\mu$, the density matrix and the output density. What follows for the self-consistent solutions, in each direction?

\paragraph{Solution.}
The supercell holds $NN_e$ electrons, with $N_e$ per primitive cell, and has $N_k=1$. By the union of spectra its condition in \eqref{dens} reads
\begin{equation}
2\sum_l\sum_\nu f(\varepsilon_{\nu l}-\mu^S)=NN_e ,
\end{equation}
which is the grid condition $(2/N)\sum_l\sum_\nu f(\varepsilon_{\nu l}-\mu)=N_e$ multiplied by $N$. For $T>0$ the left side increases strictly with $\mu$, so the root is unique and $\mu^S=\mu$.

The eigenvectors of the blocks, padded with zeros, are a complete eigenbasis of $H^S$. A matrix function does not depend on the eigenbasis used to evaluate it, because inside a degenerate level $f_\nu$ is constant and $\sum_\nu c_{\mathbf q\nu}c^*_{\mathbf q'\nu}$ is the projector on that level. Therefore
\begin{equation}
P^S=f(H^S-\mu)=\bigoplus_l P^{\mathbf k_l},
\label{Pblock}
\end{equation}
even when a diagonalisation routine returns eigenvectors that mix classes. Inserting this in \eqref{dens} with $N_k=1$, $\mathcal V=N\Omega$,
\begin{equation}
n^S_{\rm out}(\mathbf Q)=\frac{2}{N\Omega}\sum_l\sum_{\substack{\mathbf q-\mathbf q'=\mathbf Q\\ \mathbf q,\mathbf q'\in\,{\rm class}\ l}}P^{\mathbf k_l}_{\mathbf q\mathbf q'}=\chi(\mathbf Q)\,n_{\rm out}(\mathbf Q).
\label{nout}
\end{equation}
Differences inside a class are $\mathbf G$ vectors, which gives $\chi$, and the prefactor is the grid prefactor $2/(N_k\mathcal V)$ with $N_k=N$, $\mathcal V=\Omega$. The weight $1/N$ of a grid point is the normalisation of an orbital to the larger volume.

The supercell map $n\mapsto n_{\rm out}$ thus sends periodic densities to periodic densities and acts on them as the grid map does. Two statements follow. A self-consistent grid density, repeated periodically, is a self-consistent supercell density at $\mathbf K$. Conversely, a self-consistent supercell density that has primitive periodicity is, restricted to one primitive cell, a fixed point of the grid map. With spin, both $n_\uparrow$ and $n_\downarrow$ must be periodic. Nothing is implied about supercell solutions without that periodicity, which part (j) treats.

In model I the supercell iteration started from a density with a largest non-$\mathbf G$ coefficient of $4.45\times10^{-3}$ bohr$^{-3}$. After 20 iterations (11 on the grid) that coefficient is $2.9\times10^{-13}$ bohr$^{-3}$, both Fermi levels are $0.129427890$~Ha, and the densities differ at any mesh point by at most $3.3\times10^{-12}$ bohr$^{-3}$. The Anderson mixing used seeks a zero of $n_{\rm out}-n$, so this shows that a periodic solution was reached and does not show that it is the lowest one.

\subsection*{(e) The energy terms}

Let $P^S=\bigoplus_lP^{\mathbf k_l}$ be any block-diagonal density matrix, self-consistent or not. Relate each term of \eqref{ekin}--\eqref{ent} in the two calculations and check the result on model I.

\paragraph{Solution.}
The matrices $\tfrac12q^2$ and $W^S$ are block diagonal by part (c), and the trace of a product of block-diagonal matrices is the sum of the block traces:
\begin{equation}
E^S_{\rm kin}+E^S_{\rm nl}=2\sum_l\operatorname{tr}[P^{\mathbf k_l}(\tfrac12q^2+W)]=N\cdot\frac2N\sum_l\operatorname{tr}[\cdots]=N(E_{\rm kin}+E_{\rm nl}),
\end{equation}
and separately for each of the two terms. The entropy is the trace of a function of $P^S$, whose eigenvalues are those of the blocks, so the same factor appears. Equation \eqref{nout} used only the block form, so $n^S=\chi n$. In \eqref{ees} only $\mathbf Q=\mathbf G\neq0$ contribute, with the same summands and the same range by part (b), the prefactor is $N\Omega/2$ in place of $\Omega/2$, and each self-energy occurs $N$ times. In \eqref{exc} the weight is $N\Omega/(NM)=\Omega/M$, and the sum over $\mathbf r_j+\mathbf R_t$ contains $N$ copies of the primitive sum. Every term, and hence $F$, obeys
\begin{equation}
F^S[P^S]=N\,F[\{P^{\mathbf k_l}\}].
\label{FN}
\end{equation}
Together with (a), (c) and (d), this is the equivalence: for equal cutoff, one Fermi level, commensurate meshes and the full grid, the grid solutions and the primitive-periodic supercell solutions at $\mathbf K=\sum_is_i\mathbf B_i$ are the same solutions, with the same plane waves, spectrum, density and energy per primitive cell.

For model I, in Ha:
\begin{center}
\begin{tabular}{lrr}
term & grid & supercell\\
kinetic & $0.838502771$ & $10.06203325$\\
nonlocal & $0.147901431$ & $1.77481717$\\
local & $0.008368834$ & $0.10042601$\\
Hartree & $0.004121349$ & $0.04945619$\\
xc & $-0.822704705$ & $-9.87245646$\\
ion--ion & $-1.488709522$ & $-17.86451426$\\
$-TS$ & $-0.013358457$ & $-0.16030148$\\
$F$ & $-1.325878299$ & $-15.91053959$
\end{tabular}
\end{center}
The four positive grid terms add to $0.998894385$ and the three negative ones to $-2.324772684$, which gives $F=-1.325878299$~Ha. For the supercell, $10.06203325/12=0.838502771$ and $-15.91053959/12=-1.325878299$~Ha $=-36.079$~eV per primitive cell. Each term is asserted to agree to $10^{-8}$~Ha per cell.

The local term is positive although the ions attract electrons. It is $-\Omega\sum_{\mathbf G\ne0}4\pi\operatorname{Re}(n^*\rho_{\rm ion})/G^2$ and vanishes for a uniform density, so a positive value says that the density modulation is, with this weighting, anticorrelated with the ion charge. The repulsive projector on the $Z=2$ ion causes this: with $D=0$ the self-consistent local term is $-0.161$~Ha. The size of the positive value depends strongly on the cutoff and falls to $0.0028$~Ha at $E_{\rm cut}=8$~Ha.

For equal cutoff, one Fermi level, commensurate meshes and the full grid, the grid solutions and the primitive-periodic supercell solutions at $\mathbf K=\sum_is_i\mathbf B_i$ have been shown to be the same, with equal energy per primitive cell. It remains to treat Fock exchange, equivalent shifts, occupation rules, incommensurate meshes and point-group symmetrisation, and to decide when the lowest solutions of the two calculations must agree.
